# Orientational correlation times for rotational diffusion and for finite jumps: a program that tests the result

```python
# Orientational correlation times tau_l = integral of C_l(t) = <P_l(u(0).u(t))>.
# Results under test:
#   rotational diffusion:  tau_l = 1/(l(l+1)D), so tau1/tau2 = 3
#   Ivanov jumps (rotation by phi about a random axis, mean waiting time tau0):
#     tau_l = tau0/(1-lambda_l), lambda_l = sin((l+1/2)phi)/((2l+1) sin(phi/2)),
#     tau1/tau2 = (3/5)(3+2 cos phi)
#   vector turned by fixed theta, random azimuth: tau1/tau2 = (3/2)(1+cos theta)
#   diffusing symmetric top (D_par, D_perp), u perpendicular to its axis:
#     tau1 = 1/(D_perp+D_par), tau2 = 1/(24 D_perp)+3/(4(2 D_perp+4 D_par))
import numpy as np
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import eval_legendre as legendre


def rotate(u, axis, phi):
    """Rotate vectors u by phi about unit vectors axis."""
    along = np.sum(axis * u, axis=-1, keepdims=True)
    return (u * np.cos(phi) + np.cross(axis, u) * np.sin(phi)
            + axis * along * (1 - np.cos(phi)))


def lambda_formula(l, phi):
    return np.sin((l + 0.5) * phi) / ((2 * l + 1) * np.sin(phi / 2))


def ratio_rotation(phi):
    return 0.6 * (3 + 2 * np.cos(phi))


def ratio_turn(theta):
    return 1.5 * (1 + np.cos(theta))


# ---- Diffusion: finite-volume Laplacian in x = cos(angle) ----
cells = 400
h = 2 / cells
x = -1 + h * (np.arange(cells) + 0.5)
edges = -1 + h * np.arange(1, cells)
flux = (1 - edges**2) / h**2
diagonal = np.zeros(cells)
diagonal[:-1] += flux
diagonal[1:] += flux
eig, vec = eigh_tridiagonal(diagonal, -flux)
assert np.allclose(eig[:4], [0, 2, 6, 12], atol=1e-6)
Dt = 0.1
density = vec @ (np.exp(-eig * Dt) * vec[-1])   # starts in the cell next to x=1
for l in (1, 2):
    # the starting cell has finite width h, hence an error of order h
    assert abs(legendre(l, x) @ density - np.exp(-l * (l + 1) * Dt)) < 0.01
ratio_diffusion = eig[2] / eig[1]

# ---- One jump: explicit average over isotropic rotation axes ----
z, wz = np.polynomial.legendre.leggauss(12)
azimuth = 2 * np.pi * np.arange(24) / 24
Z, A = np.meshgrid(z, azimuth, indexing="ij")
S = np.sqrt(1 - Z**2)
axes = np.stack([S * np.cos(A), S * np.sin(A), Z], axis=-1).reshape(-1, 3)
weights = np.repeat(wz / 2, 24) / 24
u = np.array([1.0, 2.0, 2.0]) / 3
v = np.array([2.0, -3.0, 6.0]) / 7


def lambda_average(l, phi):
    return weights @ legendre(l, rotate(u, axes, phi) @ u)


# Vector turn: explicit cone of directions at angle theta around u
e1 = np.cross(u, [0.0, 0.0, 1.0])
e1 /= np.linalg.norm(e1)
e2 = np.cross(u, e1)


def cone(theta):
    ring = np.outer(np.cos(azimuth), e1) + np.outer(np.sin(azimuth), e2)
    return np.cos(theta) * u + np.sin(theta) * ring


def rate_turn(l, theta):
    return 1 - np.mean(legendre(l, cone(theta) @ v)) / legendre(l, u @ v)


def ratio_rotation_average(phi):
    return (1 - lambda_average(2, phi)) / (1 - lambda_average(1, phi))


for deg in (10, 30, 60, 90, 120, 150, 180):
    a = np.radians(deg)
    for l in (1, 2, 3):
        assert abs(lambda_average(l, a) - lambda_formula(l, a)) < 1e-12
        moved = weights @ legendre(l, rotate(u, axes, a) @ v)
        assert abs(moved - lambda_formula(l, a) * legendre(l, u @ v)) < 1e-12
        assert abs(rate_turn(l, a) - 1 + legendre(l, np.cos(a))) < 1e-11
    assert abs(ratio_rotation_average(a) - ratio_rotation(a)) < 1e-10
    assert abs(rate_turn(2, a) / rate_turn(1, a) - ratio_turn(a)) < 1e-9

# Small jumps become diffusion (1 degree; corrections are of order angle^2)
small = np.radians(1.0)
for l in (1, 2):
    assert abs((1 - lambda_average(l, small))
               / (l * (l + 1) * small**2 / 6) - 1) < 1e-3
    assert abs(rate_turn(l, small) / (l * (l + 1) * small**2 / 4) - 1) < 1e-3

# ---- Worked example ----
phi, tau0 = np.radians(60.0), 2.0               # rad, ps
lam = {l: lambda_formula(l, phi) for l in (1, 2)}
tau = {l: tau0 / (1 - lam[l]) for l in (1, 2)}
ratio = tau[1] / tau[2]

# Simulated trajectories: exponential waiting times and random axes
rng = np.random.default_rng(7)
walkers, jumps, t_check = 200000, 25, 5.0
start = np.array([0.0, 0.0, 1.0])
now = np.tile(start, (walkers, 1))
clock = np.zeros(walkers)
area = {1: np.zeros(walkers), 2: np.zeros(walkers)}
at_time = {1: np.zeros(walkers), 2: np.zeros(walkers)}
for _ in range(jumps + 1):
    wait = rng.exponential(tau0, walkers)
    here = (clock <= t_check) & (clock + wait > t_check)
    for l in (1, 2):
        p = legendre(l, now @ start)
        area[l] += wait * p
        at_time[l][here] = p[here]
    clock += wait
    n = rng.normal(size=(walkers, 3))
    n /= np.linalg.norm(n, axis=1, keepdims=True)
    now = rotate(now, n, phi)
sim, err, sim_c, err_c = {}, {}, {}, {}
for l in (1, 2):
    sim[l], err[l] = area[l].mean(), area[l].std() / np.sqrt(walkers)
    sim_c[l] = at_time[l].mean()
    err_c[l] = at_time[l].std() / np.sqrt(walkers)
    # five standard errors of the sampling
    assert abs(sim[l] - tau[l]) < 5 * err[l]
    assert abs(sim_c[l] - np.exp(-t_check / tau[l])) < 5 * err_c[l]

# Angle recovered from the ratio, under the two meanings of jump angle
phi_back = np.arccos((5 * ratio / 3 - 3) / 2)
phi_root = brentq(lambda a: ratio_rotation_average(a) - ratio, 0.1, 3.1)
assert abs(phi_back - phi_root) < 1e-8
theta_back = np.arccos(2 * ratio / 3 - 1)
theta_root = brentq(lambda a: rate_turn(2, a) / rate_turn(1, a) - ratio, 0.1, 3.1)
assert abs(theta_back - theta_root) < 1e-8
cos_turn = rotate(u, axes, phi) @ u
cos_beta = axes @ u
assert np.allclose(cos_turn, np.cos(phi) + (1 - np.cos(phi)) * cos_beta**2)
cos_weighted = (weights @ (cos_turn * (1 - cos_turn))) / (weights @ (1 - cos_turn))
assert abs(1.5 * (1 + cos_weighted) - ratio) < 1e-10

# ---- Symmetric top diffusing, u perpendicular to its axis ----
d_perp = 1 / (5 * tau[1])                       # sets the same tau1 for D_par=4D_perp
d_par = 4 * d_perp
J = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    J[i, k, j], J[i, j, k] = 1.0, -1.0
one = np.eye(3)
G1, G2 = np.zeros((3, 3)), np.zeros((9, 9))
for Ji, d in zip(J, (d_perp, d_perp, d_par)):
    pair = np.kron(Ji, one) + np.kron(one, Ji)
    G1 -= d * Ji @ Ji
    G2 -= d * pair @ pair
ex = np.array([1.0, 0.0, 0.0])
q = (np.outer(ex, ex) - one / 3).ravel()
top1 = ex @ np.linalg.solve(G1, ex)
top2 = 1.5 * q @ np.linalg.pinv(G2, rcond=1e-10) @ q
assert abs(top1 - 1 / (d_perp + d_par)) < 1e-10
assert abs(top2 - 1 / (24 * d_perp) - 3 / (4 * (2 * d_perp + 4 * d_par))) < 1e-10
slow, fast = 6 * d_perp, 2 * d_perp + 4 * d_par
top_c2 = {}
for t in (5.0, 10.0):
    top_c2[t] = 1.5 * q @ expm(-G2 * t) @ q
    assert abs(top_c2[t] - 0.25 * np.exp(-slow * t) - 0.75 * np.exp(-fast * t)) < 1e-10

# ---- Output ----
print(f"diffusion, ratio tau1/tau2 from discretized Laplacian: {ratio_diffusion:.6f}")
print("angle (deg) | ratio, rotation by angle | ratio, vector turn by angle")
for deg in (30, 60, 90, 120, 150, 180):
    a = np.radians(deg)
    print(f"{deg:5d}  {ratio_rotation(a):8.4f}  {ratio_turn(a):8.4f}")
print(f"jump angle phi: {np.degrees(phi):.1f} deg")
print(f"mean waiting time tau0: {tau0:.2f} ps")
for l in (1, 2):
    print(f"lambda_{l}: {lam[l]:.6f}")
    print(f"tau{l}, formula: {tau[l]:.4f} ps")
    print(f"tau{l}, simulation: {sim[l]:.3f} ps, standard error {err[l]:.3f} ps")
    print(f"C_{l}(5 ps), formula: {np.exp(-t_check / tau[l]):.4f}")
    print(f"C_{l}(5 ps), simulation: {sim_c[l]:.4f}, standard error {err_c[l]:.4f}")
print(f"number of simulated trajectories: {walkers}")
print(f"ratio tau1/tau2, jump model: {ratio:.4f}")
print(f"apparent D from tau1: {1 / (2 * tau[1]):.5f} rad^2/ps")
print(f"apparent D from tau2: {1 / (6 * tau[2]):.5f} rad^2/ps")
print(f"small-jump estimate phi^2/(6 tau0): {phi**2 / (6 * tau0):.5f} rad^2/ps")
print(f"angle from ratio, read as rotation: {np.degrees(phi_back):.2f} deg")
print(f"angle from ratio, read as vector turn: {np.degrees(theta_back):.2f} deg")
print(f"weighted mean cosine of the vector turn: {cos_weighted:.4f}")
print(f"symmetric top D_perp: {d_perp:.5f} rad^2/ps")
print(f"symmetric top D_par: {d_par:.5f} rad^2/ps")
print(f"symmetric top tau1: {top1:.4f} ps")
print(f"symmetric top tau2: {top2:.4f} ps")
print(f"symmetric top ratio tau1/tau2: {top1 / top2:.4f}")
print(f"symmetric top decay rates in C_2: {slow:.4f} and {fast:.4f} 1/ps")
for t in (5.0, 10.0):
    print(f"C_2({t:.0f} ps): top {top_c2[t]:.4f}, jumps {np.exp(-t / tau[2]):.4f}")
print("tests ok")
```

It prints:

```
diffusion, ratio tau1/tau2 from discretized Laplacian: 3.000000
angle (deg) | ratio, rotation by angle | ratio, vector turn by angle
   30    2.8392    2.7990
   60    2.4000    2.2500
   90    1.8000    1.5000
  120    1.2000    0.7500
  150    0.7608    0.2010
  180    0.6000    0.0000
jump angle phi: 60.0 deg
mean waiting time tau0: 2.00 ps
lambda_1: 0.666667
tau1, formula: 6.0000 ps
tau1, simulation: 5.980 ps, standard error 0.030 ps
C_1(5 ps), formula: 0.4346
C_1(5 ps), simulation: 0.4335, standard error 0.0011
lambda_2: 0.200000
tau2, formula: 2.5000 ps
tau2, simulation: 2.496 ps, standard error 0.016 ps
C_2(5 ps), formula: 0.1353
C_2(5 ps), simulation: 0.1350, standard error 0.0011
number of simulated trajectories: 200000
ratio tau1/tau2, jump model: 2.4000
apparent D from tau1: 0.08333 rad^2/ps
apparent D from tau2: 0.06667 rad^2/ps
small-jump estimate phi^2/(6 tau0): 0.09139 rad^2/ps
angle from ratio, read as rotation: 60.00 deg
angle from ratio, read as vector turn: 53.13 deg
weighted mean cosine of the vector turn: 0.6000
symmetric top D_perp: 0.03333 rad^2/ps
symmetric top D_par: 0.13333 rad^2/ps
symmetric top tau1: 6.0000 ps
symmetric top tau2: 2.5000 ps
symmetric top ratio tau1/tau2: 2.4000
symmetric top decay rates in C_2: 0.2000 and 0.6000 1/ps
C_2(5 ps): top 0.1293, jumps 0.1353
C_2(10 ps): top 0.0357, jumps 0.0183
tests ok
```
